Creep exponent of a pinned ferroelectric domain wall: limits, scaling and the line-to-sheet crossover

A domain wall in a ferroelectric memory film creeps when thermal activation carries it over pinning barriers. For a wall of internal dimension d and roughness exponent ζ, the creep law is

v = v₀ exp[−(U₀/kT)(E₀/E)^m], with m = (d − 2 + 2ζ)/(2 − ζ).

Here d counts directions within the wall: d = 1 is a line and d = 2 a sheet. E is the magnitude of the driving field.

1. Premises

The wall separates antiparallel domains of polarization P and lies parallel to P. Its elasticity is short-ranged and its slopes are small. A segment of length L in each internal direction is displaced by u = ξ(L/L_c)^ζ, the equilibrium roughness. L_c is the shortest segment that is pinned independently, and ξ is its displacement. Barriers between neighbouring pinned states are taken to scale as the elastic energy. Numerical prefactors of the elastic and field energies are set to one, which defines the model.

2. Derivation of the exponent

Let σ_d be the elastic stiffness and f_d E the driving force per unit of internal volume. The energy of a displaced segment is

F = σ_d (u/L)² L^d − f_d E u L^d.

With x = L/L_c and θ = d − 2 + 2ζ, this becomes

F = U_c [x^θ − (E/E_s) x^(d+ζ)],
U_c = σ_d ξ² L_c^(d−2), E_s = σ_d ξ/(f_d L_c²).

For θ > 0 and ζ < 2, F rises to a maximum and then falls. Setting dF/dx = 0 and using d + ζ − θ = 2 − ζ gives the critical segment

x* = [θE_s/((d + ζ)E)]^(1/(2−ζ)).

Inserting x* into F gives the barrier

B = U_c [(2 − ζ)/(d + ζ)] [θE_s/((d + ζ)E)]^m, m = θ/(2 − ζ).

With E₀ = E_s, the remaining factors form U₀. This result requires x* ≥ 1, hence E ≤ θE_s/(d + ζ).

A line in a plane with short-range-correlated random-bond disorder has ζ = 2/3. Then θ = 1/3 and m = 1/4. For the sheet, ζ = 2/5 is assumed here, which gives θ = 4/5 and m = 1/2.

3. Limits in the roughness exponent

The exponent can be rewritten as m = (d + 2)/(2 − ζ) − 2, so dm/dζ = (d + 2)/(2 − ζ)². For the assumed sheet, a small change δζ shifts m by (25/16)δζ.

Small θ: put ζ = (2 − d)/2 + ε. Then m = [4ε/(d + 2)][1 + 2ε/(d + 2) + …], and the power law flattens as ε → 0.

Large roughness: slopes scale as L^(ζ−1), so they stay bounded at large L for ζ ≤ 1. At ζ = 1, m = d.

4. Dimensional analysis of a film

In a film of thickness t > L_c, with P along the film normal, the wall is a sheet of height t. Its stiffness is σ and its driving force per area is 2PE. Because the energy is quadratic in small slopes, displacement and distance within the wall can carry separate units. Six quantities (σ, ξ, L_c, t, PE, kT) and three units (energy, displacement, distance) leave three groups:

E/E_s, t/L_c and kT/U_c, where U_c = σξ² and E_s = σξ/(2PL_c²).

Segments with L < t follow the sheet law. Longer segments span the film and form a line of stiffness σt and force 2PEt per length. Matching the displacement at L = t gives u = u_t(L/t)^(2/3), with u_t = ξ(t/L_c)^(2/5). The line therefore has the scales

U_t = σu_t² = U_c(t/L_c)^(4/5),
E_t = σu_t/(2Pt²) = E_s(t/L_c)^(−8/5).

5. Regimes in field

(a) Upper range, E_s/3 < E < E_s. The maximum of F over allowed segments sits at L_c, so B = U_c(1 − E/E_s). The barrier vanishes at E_s.

(b) Sheet, E_t/3 < E < E_s/3. Here B = (2/3)U_c[E_s/(3E)]^(1/2).

(c) Crossover window, E_t/5 < E < E_t/3. F rises up to L = t on the sheet branch and falls beyond it on the line branch. The maximum is pinned at the film thickness:

B = U_t(1 − E/E_t).

The local exponent −d ln B/d ln E = (E/E_t)/(1 − E/E_t) runs continuously from 1/2 to 1/4 as the field falls.

(d) Line, E < E_t/5. Here B = (4/5)U_t[E_t/(5E)]^(1/4).

Leading corrections follow by expanding the window barrier at its ends. At E = (E_t/3)(1 − δ), it is the sheet barrier times 1 − 3δ²/8 + …. At E = (E_t/5)(1 + δ), it is the line barrier times 1 − 5δ²/32 + …. Both the barrier and its slope are continuous.

6. Regimes in thickness

At fixed E < E_s/5, the boundaries are

t_line = L_c[E_s/(5E)]^(5/8) and t_sheet = L_c[E_s/(3E)]^(5/8).

For L_c < t < t_line, B grows as t^(2/5). For t > t_sheet, B is independent of t. Just below that boundary, at t = t_sheet(1 − η), the barrier is the sheet value times 1 − 24η²/25 + …. As t → L_c, E_t → E_s and the sheet range of fields closes.

7. Limits in wall length and temperature

Let the wall have a finite length W > t along the film. The line's critical segment reaches W at

E_W = (E_t/5)(t/W)^(4/3).

Below E_W, the forward barrier is U_W − QE, with U_W = U_t(W/t)^(1/3) and Q = (U_t/E_t)(W/t)^(5/3). The reverse barrier is U_W + QE. With equal attempt velocities v₀ in both directions, the net velocity is

v = 2v₀ exp(−U_W/kT) sinh(q), q = QE/kT.

For small q, sinh(q) = q(1 + q²/6 + …): the response is linear, with its scale set by E_lin = kT/Q.

Activation requires B > kT. If kT < 2U_c/3, the condition B = kT is met in the upper range, at E = E_s(1 − kT/U_c). Lowering T moves this limit towards E_s.

8. Numbers for a PbTiO₃ film model

The lattice constants are a = 3.904 Å and c = 4.152 Å at 300 K (compiled values, Wikipedia). The model sets ξ = a and measures thickness in cells of height c. Its assumed parameters are σ = 0.15 J/m², P = 0.75 C/m² and L_c = 2 nm. They give U_c = 0.143 eV and E_s = 9.76 × 10⁶ V/m.

At a field of 2 × 10⁵ V/m, t_line = 8.31 nm and t_sheet = 11.4 nm. Three films then fall into three regimes:

Cells | t (nm) | E_t/5 (V/m) | E_t/3 (V/m) | Regime | B (eV) | B/kT
10 | 4.15 | 6.07 × 10⁵ | 1.01 × 10⁶ | line | 0.270 | 10.5
24 | 9.96 | 1.49 × 10⁵ | 2.49 × 10⁵ | window | 0.378 | 14.6
50 | 20.8 | 4.62 × 10⁴ | 7.70 × 10⁴ | sheet | 0.384 | 14.8

With equal v₀, the wall in the thinnest film moves 80.5 times as fast as the wall in the thickest.

For a wall of length W = 200 nm in the thinnest film, E_W = 3460 V/m and E_lin = 480 V/m. The thermal limit of the upper range is 7.99 × 10⁶ V/m. These fields, barriers and velocity ratios belong to the model with its assumed parameters.

In this model, a creep exponent fitted across the thickness crossover mixes two power laws. A fit for m = 1/4 must stay between E_W and E_t/5, and a fit for m = 1/2 between E_t/3 and E_s/3.